**Thermionic emission from a Kane band: the factor 1 + 2akT**

For a band E(1+aE) = k²/(2m), the program tests that the one-way thermionic current over a barrier is the parabolic Richardson current times 1 + 2akT. Here E is the energy from the local band edge, m the band-edge mass, a the nonparabolicity and kT the thermal energy; barrier height and temperature are held fixed, with Boltzmann occupation and full transmission above the barrier top. The program asserts this factor by integrating the flux over k-space with numerically differentiated velocities, with and without a barrier, and by summing discrete transverse modes in a periodic box. Classical trajectories confirm which states cross a smooth barrier, and further assertions cover the electron density, one case of Fermi statistics and the Richardson-plot slope. At akT = 0.3 the k-space integrals and the mode sum all give 1.600000. For a GaAs-like contact at 300 K the factor is 1.0315, equivalent to lowering the barrier by 0.80 meV. The output also gives rough estimates of some neglected effects. The parabolic-top factor of 1.04 holds for that model barrier only; with an image-force top joined to the metal, reflection can bring the current well below the classical value. The printed abrupt-step ratio of 1.007 comes from matching group velocities, which is not valid for a two-component Kane state. Matching the conduction component, whose flux per unit density is k_x/[m(1+aE)], gives about 1.026 for the same step, so most of the correction survives in this bare-step model. With the field and image force included, the ratio depends on how the interface is modelled. The program computes neither case.

## Numerical verification

```python
"""
Result under test: for a Kane band E(1+aE) = k^2/(2m), the thermionic current
over a barrier of height Phi above the Fermi level is, in atomic units,
    J = m (kT)^2/(2 pi^2) exp(-Phi/kT) (1 + 2 a kT)
for Boltzmann occupation, conserved transverse wavevector and unit transmission
above the barrier top.
E: energy from the local band edge; m: band-edge mass; a: nonparabolicity;
g = a*kT. The dimensionless tests use kT = m = hbar = 1, so that a = g.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import kve, gammaincc


def band_energy(k_squared, a, m=1.0):
    return (k_squared / m) / (1 + np.sqrt(1 + 2 * a * k_squared / m))


def k_squared_at(E, a, m=1.0):
    return 2 * m * E * (1 + a * E)


def velocity_x(kx, kp, a, h=1e-4):
    """Group velocity by central difference of the band energy."""
    return (band_energy((kx + h)**2 + kp**2, a)
            - band_energy((kx - h)**2 + kp**2, a)) / (2 * h)


nodes, weights = np.polynomial.legendre.leggauss(240)
unit_nodes, unit_weights = (nodes + 1) / 2, weights / 2
J_parabolic = 1 / (2 * np.pi**2)


def kspace_ratio(g, barrier=0.0):
    """Flux of bulk states able to cross, over the parabolic Richardson flux."""
    kp_max = np.sqrt(k_squared_at(40.0, g))
    kp = kp_max * unit_nodes
    threshold = barrier + band_energy(kp**2, g)
    low = np.sqrt(np.maximum(k_squared_at(threshold, g) - kp**2, 0))
    high = np.sqrt(k_squared_at(threshold + 40, g) - kp**2)
    kx = low[:, None] + (high - low)[:, None] * unit_nodes[None, :]
    E = band_energy(kx**2 + kp[:, None]**2, g)
    integrand = velocity_x(kx, kp[:, None], g) * np.exp(-(E - barrier))
    inner = (high - low) * (integrand @ unit_weights)
    flux = 2 / (2 * np.pi)**3 * np.sum(
        kp_max * unit_weights * 2 * np.pi * kp * inner)
    return flux / J_parabolic


# Direct integration of the definition, without and with a barrier
for g in (0.0, 0.05, 0.3, 1.0):
    for barrier in (0.0, 4.0):
        assert abs(kspace_ratio(g, barrier) / (1 + 2 * g) - 1) < 1e-6


def box_modes(L, k_max):
    n_max = int(np.ceil(k_max * L / (2 * np.pi)))
    k = 2 * np.pi * np.arange(-n_max, n_max + 1) / L
    return k[:, None]**2 + k[None, :]**2


# Explicit count of open transverse modes in a periodic box
g_test, E_test, L_count = 0.3, 3.0, 400.0
k2_open = k_squared_at(E_test, g_test)
counted = np.count_nonzero(
    band_energy(box_modes(L_count, 1.1 * np.sqrt(k2_open)), g_test) < E_test)
predicted = L_count**2 * E_test * (1 + g_test * E_test) / (2 * np.pi)
assert abs(counted / predicted - 1) < 1e-3   # edge of a discrete disc

# Sum over discrete modes: Boltzmann, then Fermi with edge at Fermi level
L_sum = 40.0
transverse = band_energy(
    box_modes(L_sum, np.sqrt(k_squared_at(40.0, g_test))), g_test)
mode_ratio = np.exp(-transverse).sum() / (np.pi * L_sum**2) / J_parabolic
assert abs(mode_ratio / (1 + 2 * g_test) - 1) < 1e-8
fermi_sum = (np.log1p(np.exp(-transverse)).sum()
             / (np.pi * L_sum**2) / J_parabolic)
li2 = float(mp.re(-mp.polylog(2, -1)))
li3 = float(mp.re(-mp.polylog(3, -1)))
assert abs(fermi_sum / (li2 + 2 * g_test * li3) - 1) < 1e-8
fermi_factor = fermi_sum / li2

# Classical trajectories over V(x) = V0 exp(-x^2): which states cross?
rng = np.random.default_rng(3)
V0, n_states = 4.0, 500
kx0, kp0 = rng.uniform(0, 8, n_states), rng.uniform(0, 4, n_states)
start_energy = band_energy(kx0**2 + kp0**2, g_test)
excess = start_energy - V0 - band_energy(kp0**2, g_test)
clear = np.abs(excess) > 0.05    # threshold states take unbounded time
x, kx, dt = np.full(n_states, -5.0), kx0.copy(), 0.01
for _ in range(6000):
    kx += 0.5 * dt * 2 * x * V0 * np.exp(-x**2)
    speed = kx / np.sqrt(1 + 2 * g_test * (kx**2 + kp0**2))
    x += dt * speed
    kx += 0.5 * dt * 2 * x * V0 * np.exp(-x**2)
crossed = x > 0
assert np.array_equal(crossed[clear], (excess > 0)[clear])
assert 0 < crossed[clear].sum() < clear.sum()
naive = band_energy(kx0**2, g_test) > V0
naive_errors = int(np.sum(naive[clear] != crossed[clear]))
assert naive_errors > 0


def density_ratio(g):
    def integral(a):
        top = np.sqrt(k_squared_at(45.0, a))
        return quad(lambda k: k**2 * np.exp(-band_energy(k**2, a)),
                    0, top, epsabs=1e-12, epsrel=1e-10, limit=200)[0]
    return integral(g) / integral(0.0)


def density_formula(g):
    z = 1 / (2 * g)
    return np.sqrt(2 * z / np.pi) * kve(2, z)


for g in (0.015, 0.3, 1.0):
    assert abs(density_ratio(g) / density_formula(g) - 1) < 1e-7
    assert (1 + 2 * g) / density_ratio(g) < 1

# Worked example: lightly doped n-GaAs contact, rough typical parameters
T, mass, a_eV, Phi = 300.0, 0.067, 0.61, 0.80
doping_cm3, eps_r, mobility_cm2 = 1e15, 12.9, 8000.0
L_offset, L_long, L_trans = 0.29, 1.9, 0.075
metal_fermi = 5.5
q, hbar, kB = sc.e, sc.hbar, sc.k
kT = kB * T / q
g = a_eV * kT
factor = 1 + 2 * g
assert abs(kspace_ratio(g) / factor - 1) < 1e-6
m_SI, eps = mass * sc.m_e, eps_r * sc.epsilon_0
A_star = 4 * np.pi * q * m_SI * kB**2 / sc.h**3 * 1e-4
J0 = A_star * T**2 * np.exp(-Phi / kT)
J_kane = J0 * factor
hartree = sc.value('Hartree energy in eV')
bohr = sc.value('Bohr radius')
au_current = q * hartree * q / (hbar * bohr**2) * 1e-4
J0_au = mass * (kT / hartree)**2 / (2 * np.pi**2) * np.exp(-Phi / kT)
assert abs(J0_au * au_current / J0 - 1) < 1e-7


def modes_nm2(E, a):
    return m_SI * E * q * (1 + a * E) / (2 * np.pi * hbar**2) * 1e-18


# Apparent activation energy, from finite differences of the direct flux
d = 1e-3
slope = (np.log(kspace_ratio(g * (1 + d)))
         - np.log(kspace_ratio(g * (1 - d)))) / (2 * d)
slope_shift = kT * slope
assert abs(slope_shift / (2 * a_eV * kT**2 / factor) - 1) < 1e-3
equivalent_shift = kT * np.log(factor)

# Depletion field at zero bias, image force, parabolic barrier top
Nc = 2 * (m_SI * kB * T / (2 * np.pi * hbar**2))**1.5
Nd = doping_cm3 * 1e6
built_in = Phi - kT * np.log(Nc / Nd)
field = np.sqrt(2 * q * Nd * (built_in - kT) / eps)
lowering = np.sqrt(q * field / (4 * np.pi * eps))
x_top = lowering / (2 * field)
hbar_omega = hbar * np.sqrt(2 * q * field / (x_top * m_SI)) / q
u = hbar_omega / (2 * kT)
assert u < np.pi


def top_integrand(y):
    return np.exp(-y - np.logaddexp(0, -np.pi * y / u))


tunnel_factor = (quad(top_integrand, -40, 0, points=[-5], limit=200)[0]
                 + quad(top_integrand, 0, 40, points=[5], limit=200)[0])
assert abs(tunnel_factor / (u / np.sin(u)) - 1) < 1e-6


def step_flux(a):
    """Total and transmitted flux at an abrupt step to a free-electron metal.

    The transmission matches group velocities. This is valid for a parabolic
    band but not for a two-component Kane state, where the flux per unit
    conduction component is k_x/[m(1+aE)].
    """
    t, a_au = kT / hartree, a * hartree
    s = 6.5 * unit_nodes[:, None]
    c = unit_nodes[None, :]
    E = t * s**2
    k2 = k_squared_at(E, a_au, mass)
    v_semi = np.sqrt(k2) * c / (mass * (1 + 2 * a_au * E))
    v_metal = np.sqrt(2 * ((metal_fermi + Phi) / hartree + E)
                      - k2 * (1 - c**2))
    transmission = 4 * v_semi * v_metal / (v_semi + v_metal)**2
    w = (6.5 * unit_weights[:, None] * unit_weights[None, :]
         * k2 * np.exp(-s**2) * 2 * t * s * 2 * c)
    return w.sum(), (w * transmission).sum()


total_kane, passed_kane = step_flux(a_eV)
total_par, passed_par = step_flux(0.0)
assert abs(total_kane / total_par / factor - 1) < 1e-8

v_emit = np.sqrt(kB * T / (2 * np.pi * m_SI))
v_drift = mobility_cm2 * 1e-4 * field
transport_factor = 1 / (1 + v_emit / v_drift)
# Four L valleys, current along a cube axis: projected ellipsoid areas
L_mass = 4 * np.sqrt(L_trans**2 / 3 + 2 * L_long * L_trans / 3)
L_share = L_mass / mass * np.exp(-L_offset / kT)
tail = gammaincc(3, L_offset / kT)
k_10kT = np.sqrt(k_squared_at(10 * kT / hartree, a_eV * hartree, mass))
k_metal = np.sqrt(2 * metal_fermi / hartree)
per_nm = 1 / (bohr * 1e9)

print(f"Test, g=0.3: k-space flux ratio = {kspace_ratio(0.3):.6f}")
print(f"Test, g=0.3, barrier 4 kT: ratio = {kspace_ratio(0.3, 4.0):.6f}")
print(f"Test, g=0.3: discrete-mode flux ratio = {mode_ratio:.6f}")
print(f"Open modes at E=3 kT: counted {counted}, formula {predicted:.1f}")
print(f"Trajectories compared = {clear.sum()}, crossed = {crossed[clear].sum()}")
print(f"States mis-sorted by k_x-only rule = {naive_errors}")
print(f"Fermi factor, g=0.3, edge at Fermi level = {fermi_factor:.4f}")
print(f"Temperature = {T:.0f} K; kT = {kT:.5f} eV")
print(f"Band-edge mass = {mass} m_e; a = {a_eV} 1/eV")
print(f"Barrier top above Fermi level = {Phi:.2f} eV")
print(f"a kT = {g:.5f}; factor 1+2akT = {factor:.5f}")
print(f"Moment (kT)^2 = {kT**2:.4e} eV^2")
print(f"Moment 2a(kT)^3 = {2 * a_eV * kT**3:.4e} eV^2")
print(f"Modes/spin at 2kT, parabolic = {modes_nm2(2*kT, 0):.5f} nm^-2")
print(f"Modes/spin at 2kT, Kane = {modes_nm2(2*kT, a_eV):.5f} nm^-2")
print(f"Band-edge Richardson constant = {A_star:.3f} A/cm2/K2")
print(f"Effective Richardson constant at known Phi = {A_star * factor:.3f} A/cm2/K2")
print(f"Parabolic current = {J0:.4e} A/cm2")
print(f"Kane current = {J_kane:.4e} A/cm2 = {J_kane * 1e4:.4e} A/m2")
print(f"Barrier decrease with same effect = {equivalent_shift*1e3:.3f} meV")
print(f"Rise of Richardson-plot slope (m, a, Phi independent of T) = {slope_shift*1e3:.3f} meV")
print(f"Density ratio at fixed Fermi level = {density_ratio(g):.5f}")
print(f"Current ratio at fixed density = {factor/density_ratio(g):.5f}")
print(f"Factor at 500 K, same a = {1 + 2*a_eV*kB*500/q:.5f}")
print(f"Doping = {doping_cm3:.1e} cm^-3; permittivity = {eps_r}")
print(f"Built-in potential = {built_in:.3f} V")
print(f"Depletion field at contact = {field * 1e-8:.4f} MV/cm")
print(f"Image-force lowering = {lowering * 1e3:.2f} meV")
print(f"Classical current factor if lowering omitted from Phi = {np.exp(lowering/kT):.3f}")
print(f"Barrier-top distance from metal = {x_top * 1e9:.2f} nm")
print(f"Barrier-top quantum hbar*omega = {hbar_omega * 1e3:.2f} meV")
print(f"Parabolic-top tunnelling/reflection factor = {tunnel_factor:.4f}")
print(f"Metal Fermi energy for step estimate = {metal_fermi} eV")
print(f"Step with group-velocity matching (not valid for Kane): mean transmission = {passed_kane/total_kane:.4f}")
print(f"Step with group-velocity matching (not valid for Kane): Kane/parabolic ratio = {passed_kane/passed_par:.5f}")
print(f"Mobility = {mobility_cm2:.0f} cm2/Vs")
print(f"Emission velocity = {v_emit * 100:.3e} cm/s")
print(f"Mobility times field = {v_drift * 100:.3e} cm/s")
print(f"Depletion-transport factor = {transport_factor:.4f}")
print(f"L valleys: offset {L_offset} eV, masses {L_long}, {L_trans} m_e")
print(f"L-valley current / parabolic Gamma current = {L_share:.2e}")
print(f"Share of Kane correction above L offset = {tail:.2e}")
print(f"Degeneracy correction at barrier top = {np.exp(-Phi/kT)/4:.1e}")
print(f"Largest k_perp at E=10kT = {k_10kT * per_nm:.3f} nm^-1")
print(f"Metal Fermi wavevector = {k_metal * per_nm:.2f} nm^-1")
print("PASS")
```

Running it gives:

```
Test, g=0.3: k-space flux ratio = 1.600000
Test, g=0.3, barrier 4 kT: ratio = 1.600000
Test, g=0.3: discrete-mode flux ratio = 1.600000
Open modes at E=3 kT: counted 145093, formula 145149.3
Trajectories compared = 496, crossed = 194
States mis-sorted by k_x-only rule = 44
Fermi factor, g=0.3, edge at Fermi level = 1.6577
Temperature = 300 K; kT = 0.02585 eV
Band-edge mass = 0.067 m_e; a = 0.61 1/eV
Barrier top above Fermi level = 0.80 eV
a kT = 0.01577; factor 1+2akT = 1.03154
Moment (kT)^2 = 6.6833e-04 eV^2
Moment 2a(kT)^3 = 2.1079e-05 eV^2
Modes/spin at 2kT, parabolic = 0.00724 nm^-2
Modes/spin at 2kT, Kane = 0.00746 nm^-2
Band-edge Richardson constant = 8.052 A/cm2/K2
Effective Richardson constant at known Phi = 8.306 A/cm2/K2
Parabolic current = 2.6346e-08 A/cm2
Kane current = 2.7177e-08 A/cm2 = 2.7177e-04 A/m2
Barrier decrease with same effect = 0.803 meV
Rise of Richardson-plot slope (m, a, Phi independent of T) = 0.790 meV
Density ratio at fixed Fermi level = 1.05994
Current ratio at fixed density = 0.97320
Factor at 500 K, same a = 1.05257
Doping = 1.0e+15 cm^-3; permittivity = 12.9
Built-in potential = 0.643 V
Depletion field at contact = 0.0132 MV/cm
Image-force lowering = 12.12 meV
Classical current factor if lowering omitted from Phi = 1.598
Barrier-top distance from metal = 4.61 nm
Barrier-top quantum hbar*omega = 25.49 meV
Parabolic-top tunnelling/reflection factor = 1.0417
Metal Fermi energy for step estimate = 5.5 eV
Step with group-velocity matching (not valid for Kane): mean transmission = 0.5350
Step with group-velocity matching (not valid for Kane): Kane/parabolic ratio = 1.00685
Mobility = 8000 cm2/Vs
Emission velocity = 1.039e+07 cm/s
Mobility times field = 1.053e+08 cm/s
Depletion-transport factor = 0.9101
L valleys: offset 0.29 eV, masses 1.9, 0.075 m_e
L-valley current / parabolic Gamma current = 2.50e-04
Share of Kane correction above L offset = 1.01e-03
Degeneracy correction at barrier top = 9.1e-15
Largest k_perp at E=10kT = 0.725 nm^-1
Metal Fermi wavevector = 12.01 nm^-1
PASS
```
